## Appendix A. Three-dimensional Poole–Frenkel enhancement of hole emission from an acceptor

### A.1 Model, conventions and result

A Cu-related acceptor in CdTe is modelled as a single acceptor. It is neutral while it binds a hole and carries the charge $-q$ after the hole has left, where $q>0$ is the elementary charge. The departing hole is therefore attracted by the charge it leaves behind. The crystal is treated as a linear, isotropic dielectric of permittivity $\varepsilon=\varepsilon_r\varepsilon_0$, and the applied field $F>0$ is uniform.

Energies are hole energies, which increase in the direction opposite to electron energies. Their zero is the valence-band edge at the position of the acceptor, without the Coulomb potential of the acceptor. The field potential is set to zero at the same point. The bound hole has the energy $-E_i$, where $E_i$ is the ionisation energy at zero field.

Let $r$ be the distance from the acceptor and $\theta$ the angle between the position vector and the field. The potential energy of the hole is

$$U(r,\theta)=-\frac{A}{r}-qFr\cos\theta,\qquad A=\frac{q^2}{4\pi\varepsilon}. \tag{A1}$$

The field pushes the hole towards $\theta=0$. The hemisphere $0\le\theta<\pi/2$ is called forward, and the hemisphere $\pi/2<\theta\le\pi$ is called backward.

Two abbreviations are used throughout:

$$\Delta E=2\sqrt{AqF}=\sqrt{\frac{q^3F}{\pi\varepsilon}},\qquad \beta=\frac{\Delta E}{kT}. \tag{A2}$$

Here $k$ is the Boltzmann constant and $T$ the temperature. Section A.2 shows that $\Delta E$ is the lowering of the barrier along the field.

With $e(F)$ the emission rate of the hole in the field, the result to be derived is

$$R(\beta)\equiv\frac{e(F)}{e(0)}=\frac12+\frac{1+(\beta-1)\,e^{\beta}}{\beta^{2}}. \tag{A3}$$

The first derivation adds up thermally activated rates over directions. The second adds up escape attempts over energies and obtains the open directions from an inequality for the kinetic energy. Neither uses an intermediate result of the other.

### A.2 First derivation: sum over directions

**Barrier on a forward ray.** Fix a direction with $\cos\theta>0$ and regard $U$ as a function of $r$ alone. Its derivative is

$$\frac{\partial U}{\partial r}=\frac{A}{r^2}-qF\cos\theta .$$

It vanishes at

$$r_m(\theta)=\sqrt{\frac{A}{qF\cos\theta}}. \tag{A4}$$

The second derivative, $-2A/r^3$, is negative, so the stationary point is a maximum. At $r_m$ the two terms of $U$ are equal, and each is $-\sqrt{AqF\cos\theta}$. The top of the barrier therefore lies at

$$U(r_m,\theta)=-2\sqrt{AqF\cos\theta}=-\Delta E\sqrt{\cos\theta}. \tag{A5}$$

At zero field the potential rises towards $0$ as $r\to\infty$, and the barrier height measured from the bound level is $E_i$. In the field the height on a forward ray is $E_i-\delta(\theta)$, with the lowering

$$\delta(\theta)=\Delta E\sqrt{\cos\theta}\qquad(0\le\theta\le\pi/2). \tag{A6}$$

The lowering is largest on the field axis, where it equals $\Delta E$, and it goes to zero at $\theta=\pi/2$.

**Backward rays.** For $\cos\theta<0$ both terms of $\partial U/\partial r$ are positive. The potential rises without limit and has no maximum from which a barrier height could be read. The model closes this gap by a premise: the barrier keeps its zero-field height, so that $\delta(\theta)=0$ for $\pi/2<\theta\le\pi$. This choice joins continuously to (A6) at $\theta=\pi/2$.

**Rate per direction.** Emission into the solid angle $d\Omega$ is taken to be thermally activated over the barrier in that direction. The prefactor $\nu$ is the same for all directions and fields:

$$de(F)=\nu\,\exp\!\left[-\frac{E_i-\delta(\theta)}{kT}\right]\frac{d\Omega}{4\pi}. \tag{A7}$$

At zero field $\delta=0$ everywhere, and integration over the sphere gives $e(0)=\nu e^{-E_i/kT}$. Division removes both $\nu$ and $E_i$:

$$R=\frac{1}{4\pi}\int e^{\delta(\theta)/kT}\,d\Omega=\frac12\int_0^{\pi}e^{\delta(\theta)/kT}\sin\theta\,d\theta. \tag{A8}$$

**Integration.** The backward hemisphere has the integrand $\sin\theta$ and contributes $\tfrac12$. In the forward hemisphere put $u=\cos\theta$, so that $\sin\theta\,d\theta=-du$:

$$R=\frac12+\frac12\int_0^1 e^{\beta\sqrt u}\,du. \tag{A9}$$

The substitution $u=s^2$, with $du=2s\,ds$, removes the root. Integration by parts then gives

$$\frac12\int_0^1 e^{\beta\sqrt u}\,du=\int_0^1 s\,e^{\beta s}\,ds
=\left[\frac{s\,e^{\beta s}}{\beta}\right]_0^1-\frac1\beta\int_0^1e^{\beta s}\,ds
=\frac{e^\beta}{\beta}-\frac{e^\beta-1}{\beta^2}. \tag{A10}$$

Over the common denominator $\beta^2$ the right-hand side is $[1+(\beta-1)e^\beta]/\beta^2$. Inserting it in (A9) gives (A3).

### A.3 Second derivation: sum over energies

**Attempts.** The hole is now followed by its energy. Let $E$ be its total energy when it starts outward from the neighbourhood of the acceptor. The number of such attempts per unit time, with energy in $dE$ and direction in $d\Omega$, is taken to be

$$dN=\nu\,\exp\!\left[-\frac{E+E_i}{kT}\right]\frac{dE}{kT}\,\frac{d\Omega}{4\pi}. \tag{A11}$$

The attempts are thus isotropic and have a Boltzmann distribution of energies. After the start, the hole moves along its ray at constant total energy.

At zero field the potential is $-A/r$, and a hole reaches infinity if $E\ge0$. The zero-field rate is the integral of (A11) over these energies and all directions:

$$e(0)=\nu e^{-E_i/kT}\int_0^\infty e^{-E/kT}\frac{dE}{kT}=\nu e^{-E_i/kT}. \tag{A12}$$

**Open directions below the band edge.** Write $E=-w$, so that $w>0$ is the depth below the zero-field threshold. On a ray with $c=\cos\theta$ the kinetic energy is

$$K(r)=-w+\frac{A}{r}+qFcr .$$

Close to the acceptor the term $A/r$ makes it positive. The hole escapes if $K$ stays non-negative at all larger distances. Since $r>0$, this is the same as a condition on a quadratic polynomial:

$$p(r)=r\,K(r)=qFc\,r^2-w\,r+A\ \ge 0. \tag{A13}$$

For $c>0$, completing the square gives

$$p(r)=qFc\left(r-\frac{w}{2qFc}\right)^2+A-\frac{w^2}{4qFc}. \tag{A14}$$

The minimum lies at a positive distance. Its value is non-negative if and only if $w^2\le4AqFc$. Because $4AqF=\Delta E^2$, the open directions satisfy

$$\cos\theta\ \ge\ \frac{w^2}{\Delta E^2}. \tag{A15}$$

For $c\le0$ the polynomial becomes negative at large $r$, so a hole with $w>0$ does not escape there.

The open directions form a cone around the field. A cone with edge angle $\theta_c$ covers the fraction $(1-\cos\theta_c)/2$ of the full solid angle. The open fraction is therefore

$$g(w)=\frac12\left(1-\frac{w^2}{\Delta E^2}\right)\qquad(0<w\le\Delta E), \tag{A16}$$

and $g(w)=0$ for $w>\Delta E$.

**Open directions above the band edge.** For $w\le0$ and $c\ge0$ every term of $K$ is non-negative, so the whole forward hemisphere is open. For the backward hemisphere a premise is again needed, because the field would eventually turn the hole round on its ray. A hole that starts backward with $E\ge0$ is counted as emitted, as it is at zero field. Hence $g(w)=1$ for $w\le0$.

As the energy rises from $-\Delta E$ to $0$, the cone widens from zero to one hemisphere. At $E=0$ the other hemisphere opens in one step.

**Integration.** The emission rate in the field is the integral of (A11) over energies, weighted by $g$. Division by (A12) and the substitution $x=w/kT$ give

$$R=\int_{-\infty}^{0}e^{x}\,dx+\frac12\int_0^\beta e^x\left(1-\frac{x^2}{\beta^2}\right)dx. \tag{A17}$$

The first integral is $1$. For the second, the derivative of $(x^2-2x+2)e^x$ is $x^2e^x$, so that

$$\int_0^\beta x^2e^x\,dx=(\beta^2-2\beta+2)\,e^\beta-2. \tag{A18}$$

Insertion gives

$$R=1+\frac12\left[e^\beta-1-e^\beta+\frac{2e^\beta}{\beta}-\frac{2e^\beta}{\beta^2}+\frac{2}{\beta^2}\right]. \tag{A19}$$

The terms $e^\beta$ and $-e^\beta$ cancel. The constants combine to $1-\tfrac12=\tfrac12$, and the remaining terms are $[1+(\beta-1)e^\beta]/\beta^2$. This is again (A3).

### A.4 What each route assumes

**Common premises.** Both routes use the following model.

- The emitted hole leaves a point charge $-q$ in a uniform, isotropic dielectric. The field is uniform and no other charge acts on the hole.
- Each ray is treated as a separate one-dimensional path. The tangential force, $-(1/r)\,\partial U/\partial\theta=-qF\sin\theta$, is left out. It turns a hole towards the field direction $\theta=0$ and vanishes only at $\theta=0$ and $\theta=\pi$.
- The bound level and the prefactor $\nu$ do not depend on the field.
- Escape is classical passage over the barrier, without tunnelling.
- The lowering stays below the ionisation energy, $\Delta E<E_i$, so that every barrier has a positive height.
- The backward hemisphere keeps its zero-field threshold.

By (A4), $r_m$ grows without limit as $\theta\to\pi/2$. The premise of a uniform surrounding thus extends to unbounded distances.

**First route.** The additional premise is (A7): an activated rate in each direction with a common prefactor. The route makes no statement about the energies of the escaping holes.

**Second route.** The additional premises are the energy distribution (A11), isotropic attempts and conservation of energy along the ray. They yield the rate law of the first route. Integrating (A11) over $E\ge-\delta$ gives $\nu\exp[-(E_i-\delta)/kT]\,d\Omega/4\pi$, which is (A7).

The converse holds in part. Suppose that attempts have some energy spectrum $\sigma(E)$ and succeed when $E\ge-\delta$. At fixed temperature, (A7) requires

$$\int_{-\delta}^{\infty}\sigma(E)\,dE=C\,e^{\delta/kT}\qquad(0\le\delta\le\Delta E),$$

with a constant $C$. Differentiation with respect to $\delta$ gives $\sigma(-\delta)=(C/kT)\,e^{\delta/kT}$. The spectrum between $-\Delta E$ and the band edge is therefore fixed up to the constant $C$, while above the band edge the condition fixes the integral but not the shape. The second route assumes more about the hole and in return gives the energy at which it leaves.

### A.5 Limits and consequences

**Weak field.** Expanding the exponential in (A10) before integrating gives

$$R=\frac12+\sum_{n=0}^{\infty}\frac{\beta^n}{n!\,(n+2)}=1+\frac{\beta}{3}+\frac{\beta^2}{8}+\dots \tag{A20}$$

Thus $R\to1$ at zero field, and the first correction grows as $\sqrt F$.

**Strong field.** Dividing (A3) by $e^\beta/\beta$ gives

$$\frac{R}{e^\beta/\beta}=1-\frac1\beta+\left(\frac\beta2+\frac1\beta\right)e^{-\beta}. \tag{A21}$$

The right-hand side tends to $1$ as $\beta\to\infty$, so that

$$\frac{e(F)}{e(0)}\simeq\frac{kT}{\Delta E}\,\exp\!\left(\frac{\Delta E}{kT}\right). \tag{A22}$$

The full result lies below this form at every field $F>0$. By (A21) this requires $e^\beta>1+\beta^2/2$, which follows from the exponential series. The full result also lies below the one-dimensional factor $e^\beta$, because no direction in (A8) has a larger weight than $e^\beta$.

**Field for an increase by one half.** At $\beta=1$ the exponential term in (A3) vanishes and $R=\tfrac32$. Since (A9) increases with $\beta$, this value is reached at one field:

$$F_{3/2}=\frac{\pi\varepsilon(kT)^2}{q^3}. \tag{A23}$$

**Apparent activation energy.** Let $\nu$, $\varepsilon$ and $E_i$ be independent of temperature. The slope of $\ln e(F)$ against $1/kT$ at fixed field then gives the activation energy $E_i-\delta_{\rm eff}$, with

$$\delta_{\rm eff}=\Delta E\,\frac{d\ln R}{d\beta}=kT\left[\frac{e^\beta+1}{R}-2\right]. \tag{A24}$$

The second form follows from $dR/d\beta=e^\beta/\beta-2(R-\tfrac12)/\beta$. By (A8), $\delta_{\rm eff}$ is the mean of $\delta(\theta)$ over the sphere with the weight $e^{\delta/kT}$, and it is therefore smaller than $\Delta E$. At strong field it approaches $\Delta E-kT$.

### A.6 Values for the CdTe model

The static dielectric constant of CdTe is taken as 10.2 (compiled value, Rakita 2019). Its use assumes that the lattice follows the moving hole. The temperature is 300 K, for which $kT$ is 25.9 meV. The ionisation energy of the model acceptor is an assumed 0.15 eV. It exceeds $\Delta E$ at all fields listed, as the model requires.

| $F$ (V/cm) | $\Delta E$ (meV) | $\beta$ | $R$, from (A3) | $e^\beta$ | $e^\beta/\beta$ |
|---|---|---|---|---|---|
| 10⁴ | 23.8 | 0.919 | 1.44 | 2.51 | 2.73 |
| 3 × 10⁴ | 41.2 | 1.59 | 2.04 | 4.91 | 3.09 |
| 10⁵ | 75.1 | 2.91 | 4.75 | 18.3 | 6.29 |
| 2 × 10⁵ | 106 | 4.11 | 11.8 | 61.0 | 14.8 |

By (A23), the model emission rate has grown by one half at a field of 1.18 × 10⁴ V/cm.

The following values refer to 10⁵ V/cm. The barrier maximum on the field axis lies 3.76 nm from the acceptor. By the first route, the forward hemisphere carries the fraction $1-1/(2R)$ of the emission, which is 0.895. By the second route, holes with energies below the zero-field threshold carry the fraction $1-1/R$, which is 0.789. The difference between the two fractions is the forward emission above the threshold.

At the same field, (A24) gives an effective lowering of 53.4 meV. The apparent activation energy of the model acceptor falls from the assumed 0.15 eV to 0.0966 eV.

If the ions are instead assumed to stay fixed during the escape, the high-frequency dielectric constant 7.2 (compiled value, Rakita 2019) replaces the static one. Then $\Delta E$ rises to 89.4 meV and $R$ to 7.12. The choice of dielectric response is thus a further premise of the numerical values, while (A3) as a function of $\beta$ does not depend on it.